# Choosing the smoothing strength when reconstructing phonon mean-free-path accumulation

In the synthetic example below, twelve film conductivities with 2 % standard errors leave the share of heat carried by phonon paths shorter than 1 µm free to take any value from 0.249 to 0.956, and some slightly beyond, if each film must be matched within three standard errors. The films run from 20 nm to 20 µm, the effect of their faces and the bulk conductivity are taken as known, and the only further demand is that this share never decreases with path length. A curve drawn through such data therefore owes much of its precision to a setting, the smoothing strength \(\lambda\). This guide derives what the setting does and how to choose it.

## What a film measures

Let heat flow along \(x\) in a film occupying \(0<z<L\). Assume an isotropic medium, the relaxation-time approximation and bulk phonon properties inside the film. The deviation \(g\) of a mode's occupation from local equilibrium \(n_0\) obeys

\[
v_z\frac{\partial g}{\partial z}+\frac{g}{\tau}=-v_x\frac{\partial n_0}{\partial T}\frac{dT}{dx}.
\]

In bulk the first term vanishes, so \(g_b=-\tau v_x(\partial n_0/\partial T)(dT/dx)\). Write \(g=g_b\phi\), \(\zeta=z/L\), \(v_z=v\mu\), \(\Lambda=v\tau\) and \(\mathrm{Kn}=\Lambda/L\). Dividing by \(g_b/\tau\) gives

\[
\mathrm{Kn}\,\mu\,\phi'+\phi=1 .
\]

A diffuse face emits phonons without in-plane drift, so \(\phi(0)=0\) for \(\mu>0\) and \(\phi=1-e^{-\zeta/(\mathrm{Kn}\mu)}\). Its average over the thickness is \(1-\mathrm{Kn}\,\mu(1-e^{-1/(\mathrm{Kn}\mu)})\). The heat current contains \(v_x^2\), whose azimuthal average is proportional to \(1-\mu^2\); the normalized weight on \(0<\mu<1\) is \(\tfrac32(1-\mu^2)\). The other hemisphere contributes equally by mirror symmetry. Hence

\[
S(\mathrm{Kn})=1-\tfrac32\mathrm{Kn}\int_0^1(\mu-\mu^3)\left(1-e^{-1/(\mathrm{Kn}\mu)}\right)d\mu .
\]

With \(\int_0^1(\mu-\mu^3)d\mu=\tfrac14\) and \(E_n(d)=\int_0^1\mu^{n-2}e^{-d/\mu}d\mu\), \(d=1/\mathrm{Kn}\),

\[
S=1-\tfrac38\mathrm{Kn}\,[1-4(E_3-E_5)] .
\]

For thick films \(S\simeq1-\tfrac38\mathrm{Kn}\). For thin ones the averaged \(\phi\) is about \(d/(2\mu)\) when \(\mu\gg d\), and integrating from \(\mu\sim d\) gives the leading logarithm \(S\simeq(3/4\mathrm{Kn})\ln\mathrm{Kn}\). Numerical integration of the transport equation at \(\mathrm{Kn}=0.1,1,10\) agreed with \(S\) within \(2\times10^{-4}\).

Let \(F(\Lambda)\) be the fraction of bulk conductivity from paths up to \(\Lambda\). Summing modes gives \(y(L)=\kappa(L)/\kappa_{\rm bulk}=\int S(\Lambda/L)\,dF\). Integrate by parts: the boundary terms vanish because \(F=0\) at short paths and \(S=0\) at infinitely long ones. With \(x=\ln\Lambda\) from here on,

\[
y(L)=\int K(\Lambda/L)F\,dx,\qquad K=-\mathrm{Kn}\frac{dS}{d\mathrm{Kn}} .
\]

Since \(dE_n/dd=-E_{n-1}\), we have \(dE_n/d\mathrm{Kn}=E_{n-1}/\mathrm{Kn}^2\). Differentiating the product in \(S\) gives

\[
\mathrm{Kn}\frac{dS}{d\mathrm{Kn}}=-(1-S)+\tfrac32(E_2-E_4),
\]

so \(K=1-S-\tfrac32(E_2-E_4)\), with unit area in \(x\). It peaks at \(\Lambda=1.68L\) and is 1.60 decades wide at half height, a factor of 40 in path. Each film reports a broad average of \(F\), and neighbouring films, 0.27 decades apart here, report nearly the same average. Fine structure in \(F\) hardly alters the data, so inversion amplifies noise.

## What the setting multiplies

The estimate minimizes

\[
\chi^2+\lambda\int\left(\frac{d^2F}{dx^2}\right)^2dx,\qquad
\chi^2=\sum_{i=1}^{M}\frac{(y_i^{\rm fit}-y_i)^2}{\sigma_i^2},
\]

over non-decreasing \(F\) running from 0 to 1. Here \(M=12\) and \(\sigma_i\) is the stated relative error times the measured \(y_i\).

The number \(\lambda\) depends on these conventions. With \(X=\log_{10}\Lambda\), \(F_{XX}=(\ln10)^2F_{xx}\) and \(dX=dx/\ln10\), so the penalty integral grows by \((\ln10)^3=12.2\), and the equivalent setting is \(\lambda/12.2\). If squared relative residuals are used without division by a common relative error \(r\), the whole objective is multiplied by \(r^2\), and the equivalent setting is \(\lambda r^2\).

Divide the window from 1 nm to 1 mm into \(N=48\) equal bins of width \(h=\ln(10^6)/48=0.288\). Let \(F\) be linear in \(x\) within each bin, with increment \(w_j\). Then \(y_i^{\rm fit}=\sum_jA_{ij}w_j\), where \(A_{ij}\) is the bin average of \(S(e^x/L_i)\). The physical constraints become \(w_j\ge0\) and \(\sum_jw_j=1\). The slope is \(w_j/h\), its change per unit \(x\) is \((w_{j+1}-w_j)/h^2\), and squaring and multiplying by \(h\) gives the discrete penalty

\[
R=\sum_{j=0}^{N}\frac{(w_{j+1}-w_j)^2}{h^3},\qquad w_0=w_{N+1}=0 .
\]

The zeros say that \(F\) is flat outside the window. If \(R=0\), all increments equal the outer zeros; thus \(R>0\) for every nonzero \(w\), and the minimizer is unique for \(\lambda>0\). That uniqueness belongs to the regularized problem, not to the data.

## Solving it with a certificate

Because \(\sum_jw_j=1\), \(y_i=\sum_jy_iw_j\), and the residual is \(\sum_j(A_{ij}-y_i)w_j\). The objective is thus a pure quadratic form \(f=w^TQw\), with \(Q\) positive definite. Introduce a multiplier \(2\nu\) for the sum and \(2s_j\ge0\) for the signs. Stationarity gives

\[
Qw=\nu\mathbf 1+s,\qquad s_jw_j=0 .
\]

Multiplication by \(w^T\) shows \(\nu=f>0\). With \(u=w/\nu\) the conditions read \(u\ge0\), \(Qu\ge\mathbf1\), \(u^T(Qu-\mathbf1)=0\). These are the optimality conditions for minimizing \(\tfrac12u^TQu-\mathbf1^Tu\) over \(u\ge0\).

An active-set method solves \(Qu=\mathbf1\) on the components currently free. If some would turn negative, it moves towards the solution until the first reaches zero, and pins that one. Otherwise it frees the pinned component with the most negative \((Qu-\mathbf1)_j\), and stops when none is negative. Finally \(w=u/\sum_ju_j\).

Convexity supplies a check on any result. For every allowed \(v\), \(f(v)\ge f(w)+2(Qw)^T(v-w)\). The least value of \((Qw)^Tv\) is \(\min_j(Qw)_j\), so the true minimum \(f_*\) satisfies

\[
f(w)-f_*\le2\left[f(w)-\min_j(Qw)_j\right].
\]

In all noisy runs below the bracket was at most \(8\times10^{-11}\) of \(f\). For one data set at \(\lambda=100\), a separate bounded least-squares solver changed \(F\) by less than \(6\times10^{-9}\), and doubling the bins by \(5\times10^{-4}\).

## What monotonicity guarantees

Let \(w^e\) minimize \(f\) with the sum fixed but signs free. Its gradient is proportional to \(\mathbf1\), so the linear term vanishes for changes that preserve the sum:

\[
f(w)=f(w^e)+(w-w^e)^TQ(w-w^e).
\]

The monotone solution \(w^c\) is therefore the allowed point nearest to \(w^e\) in the norm \(\|a\|_Q^2=a^TQa\). Let \(t\) be the discretized truth, also allowed. Moving from \(w^c\) towards \(t\) cannot lower the distance to first order, so \((w^c-w^e)^TQ(t-w^c)\ge0\). Expanding,

\[
\|t-w^e\|_Q^2=\|t-w^c\|_Q^2+\|w^c-w^e\|_Q^2+2(w^c-w^e)^TQ(t-w^c)
\ge\|t-w^c\|_Q^2 .
\]

Monotonicity cannot increase the error in this norm. The inequality held in every synthetic run. It makes no such promise for the ordinary root-mean-square (rms) error of \(F\).

## Two limits of the setting

As \(\lambda\to0\), 12 data and one sum rule face 48 unknowns. Only the sign constraints then restrain the fine structure.

As \(\lambda\to\infty\), the data drop out. Minimizing \(\int g^2_x\,dx\) for the density \(g=dF/dx\) at unit area gives constant \(g_{xx}\). With zeros at both ends of a window of width \(W\), and \(s\) measured from its lower end,

\[
g=\frac{6s(W-s)}{W^3}.
\]

This density is positive, so the sign constraint becomes idle. Its median lies at the window's centre, here 1 µm. Smoothing strong enough to override the data thus inserts a preferred path length chosen by the user's window.

Between the limits, \(\chi^2\) cannot fall as \(\lambda\) rises. Let \(\lambda_1<\lambda_2\) have minimizers with misfits \(C_1,C_2\) and penalties \(R_1,R_2\). Optimality gives

\[
C_1+\lambda_1R_1\le C_2+\lambda_1R_2,\qquad
C_2+\lambda_2R_2\le C_1+\lambda_2R_1 .
\]

Adding them yields \((\lambda_2-\lambda_1)(R_2-R_1)\le0\), hence \(R_2\le R_1\). The first inequality then gives \(C_1\le C_2\). A target misfit therefore selects a definite largest \(\lambda\) on a grid.

## A synthetic GaN-like film series

The hidden truth has one longitudinal and two transverse branches, with sound speeds \(v=8000\) and 4100 m/s. Each follows \(\omega=(2vq_m/\pi)\sin(\pi q/2q_m)\), \(q_m=13.74\ \mathrm{nm^{-1}}\), and \(1/\Lambda=BT\omega^2/v_g+1/\ell\), where \(v_g=d\omega/dq\) and \(\ell=300\) µm. At 300 K, \(B=8.41\times10^{-20}\) s/K is fitted to a bulk conductivity of 200 W/(m K). The true median path is 453 nm.

Data come from direct sums over this spectrum, not from \(A\). The bins alone cause an error of at most \(2.9\times10^{-4}\) in \(y\); the smallest \(\sigma\) at 2 % noise is about \(0.02\times32.56/200=0.0033\).

Averages over 40 noise draws at 2 % show the setting at work. The last two columns are rms errors of \(F\) over the logarithmic window.

| \(\lambda\) | mean \(\chi^2\) | monotone | signs free |
|---:|---:|---:|---:|
| 0.01 | 5.76 | 0.063 | 0.421 |
| 1 | 6.09 | 0.034 | 0.071 |
| 100 | 7.42 | 0.012 | 0.016 |
| 1000 | 10.97 | 0.015 | 0.020 |
| \(10^4\) | 46.5 | 0.0316 | 0.0313 |
| \(10^5\) | 365 | 0.079 | 0.079 |

At weak smoothing, monotonicity reduces the error nearly sevenfold. At \(10^4\) it makes the mean rms error slightly larger, which the theorem permits. At \(10^5\) no sign-free solution violates monotonicity, as the parabolic limit suggests.

The automatic rule tested here takes the largest \(\lambda\), in half-decade steps, with \(\chi^2\le\max(M,\chi^2_{\min}+1)\), where \(\chi^2_{\min}\) is the least value on the grid. The truth itself has expected \(\chi^2\) near \(M\); the second entry keeps the rule usable when noise prevents so good a fit. At 2 % its median choice is 1000 and its mean rms error 0.015. Choosing the best \(\lambda\) separately for each draw, which requires knowing the truth, gives 0.010.

The rule tends to oversmooth, partly because a fit absorbs some noise. For the sign-free estimate, let \(Z\) span the changes with zero sum, \(G_{ik}=(AZ)_{ik}/\sigma_i\), and \(R=w^TPw\). Setting the derivative of the objective to zero shows that a data change \(\delta y_i/\sigma_i\) changes the scaled fit through

\[
H=G(G^TG+\lambda Z^TPZ)^{-1}G^T .
\]

Its eigenvalues lie between 0 and 1, and its trace counts the parameters set by data. At \(\lambda=1000\) and 2 % errors this is 3.07 of 12; perturbing the data one by one gave the same trace. For unit independent noise the residual is \((I-H)\epsilon\), with expected square \(M-2\,\mathrm{tr}H+\mathrm{tr}H^2\le M-\mathrm{tr}H=8.9\). Asking for 12 leaves room for smoothing bias: noise-free data at \(\lambda=1000\) indeed give \(\chi^2=3.1\), all of it misfit without noise. Lowering the target from \(M\) to \(M-\mathrm{tr}H\), with the trace evaluated at each \(\lambda\), is no cure: the median choice falls to 316 and is no longer one-sided, but the mean rms error rises to 0.019 (0.017 with the target fixed at 8.9).

## Reading one reconstruction

For one 2 % draw the rule chose \(\lambda=3160\), with \(\chi^2=11.7\). At \(L=1622\) nm the measured and fitted conductivities are 158.5 and 151.8 W/(m K), a residual of \(-6.69/(0.02\times158.5)=-2.11\) standard errors. This film contributes 4.5 to \(\chi^2\).

The last column below uses no smoothing. Linear programming finds the smallest and largest sum of increments up to each path, subject to monotonicity and agreement with every film within \(3\sigma\).

| path (nm) | true \(F\) | recovered | allowed range |
|---:|---:|---:|---:|
| 100 | 0.150 | 0.177 | 0.000–0.446 |
| 1000 | 0.659 | 0.608 | 0.249–0.956 |
| 10 000 | 0.910 | 0.923 | 0.697–1.000 |

In 20 draws the discretized truth met all the \(3\sigma\) limits, and it lay inside the ranges each time, as it must. The ranges are pointwise extremes; one curve need not reach several of them together. They also assume that \(F\) is linear within each of the 48 bins. With 768 bins they widen to 0.000–0.492, 0.217–0.965 and 0.685–1.000, so the tabulated ranges are slightly too narrow.

The recovered median is 571 nm, 26 % above the truth, although \(F\) at 1 µm errs by only 0.051. The true \(F\) rises by 0.509 over the decade from 100 nm, or 0.22 per unit of \(\ln\Lambda\). At the true median the recovered \(F\) is 0.046 too low, which at this slope shifts the logarithm by about 0.21, most of the 0.23 found. A good-looking \(F\) can carry a poor median.

With the rule applied at 0.5, 2 and 5 % noise, the median averages 478, 509 and 564 nm, with scatter between draws of 20, 47 and 67 nm. The bias exceeds the scatter each time, so repeated measurements alone would understate the error. It is not a pull towards the window's centre: with noise-free data and \(\lambda=1000\), the median stays within 2 nm of 521 nm when the centre is moved from 100 nm to 10 µm. It does grow with smoothing, the noise-free median being 481, 521 and 604 nm at \(\lambda=100\), 1000 and \(10^4\).

## How far real GaN films depart

The sound speeds and bulk conductivity are rough GaN values, but the common \(BT\omega^2\) law is a model, and its median path is not a prediction for GaN. In bulk, 39 % of this model's heat travels at wavelengths above 2 nm, a tenth of the thickness of the 20 nm film, so bulk dispersion and particle-like boundary scattering are doubtful there. For a 200 nm film the corresponding share, above 20 nm, is 1.9 %.

Other departures were sized with noise-free data, 2 % weights and \(\lambda=1000\) held fixed. The baseline median is then 521 nm.

- **Specular reflection.** If a fraction \(p\) reflects specularly, symmetry gives \(\phi(0)=p\phi(1)\). Inserting \(\phi=1-Ce^{-\zeta/(\mathrm{Kn}\mu)}\) gives \(C=(1-p)/(1-pe^{-1/(\mathrm{Kn}\mu)})\), which multiplies the integrand in \(S\). With \(p=e^{-4\eta^2q^2}\), a normal-incidence estimate, and roughness \(\eta=0.5\) nm, the median falls to 487 nm: films conduct better and seem to contain shorter paths. This estimate understates the effect, because in-plane heat travels largely at grazing angles, where reflection is more specular. With the angle-dependent form \(p=e^{-4\eta^2q^2\mu^2}\) and the same roughness, the 20 nm film conducts 60 instead of 33 W/(m K) and the median falls to 215 nm, at a misfit of only 2.8 (11.1 on average with 2 % noise). The misfits quoted below use the normal-incidence form.
- **Bulk reference.** A value 5 % too high lowers every \(y\) and raises the median to 579 nm, by 11 %. Extra defects in the films, absent from the reference crystal, would also lower \(y\), though not by one common factor; their effect was not sized.
- **Anisotropy.** If the velocity normal to the film is larger by a factor \(r\) in an ellipsoidal model with scattering depending on \(\omega\), rescaling \(q_z\) restores isotropy and replaces \(\Lambda/L\) by \(r\Lambda/L\). For \(r=1.1\) the median becomes 572 nm, close to \(1.1\times521=573\).

The misfits are 2.4, 3.8 and 3.0, against 3.1 for ideal data. With 2 % noise added they average 10.5, 11.6 and 10.9, against 11.0. None would raise suspicion at a target of 12, so a good fit does not validate the suppression function.

Electrons matter little at \(10^{17}\ \mathrm{cm^{-3}}\) and 1000 cm²/Vs: the nondegenerate estimate \(2(k_B/e)^2\sigma_eT\), with \(\sigma_e\) the electrical conductivity, is 0.007 W/(m K), against 33 in the thinnest film. Use at 400 K matters more: within the \(BT\omega^2\) model, which is not fitted to the temperature dependence of GaN, the true median drops to 333 nm and the bulk conductivity to 153 W/(m K). Optical phonons and momentum-conserving collisions were not sized.

## Setting \(\lambda\)

1. Keep monotonicity on. It costs no physical generality here and protects most when \(\lambda\) is too small.
2. Scan \(\lambda\) over several decades with honest \(\sigma_i\). Treat the largest value with \(\chi^2\le M\) as a provisional smooth end of the range; at 2 % noise the best \(\lambda\) exceeded the rule's choice in 7 of 40 draws. In this example, going from 1000 to 100 lowered the mean rms error from 0.015 to 0.012.
3. Divide the residuals by \(\sigma_i\) before carrying \(\lambda\) from one noise level to another. In that convention the choice barely changed here: the median choices at 0.5 and 2 % noise were both 1000, and at 5 % the median fell between 316 and 1000. The equivalent weight against relative residuals, \(\lambda r^2\), does not carry over: it rose from 0.025 to 0.40 and to between 0.79 and 2.5.
4. Move the window's ends and repeat. A feature that follows them is set by the window. One that stays put can still be biased by smoothing, as the median is here, so compare several \(\lambda\) as well.
5. Report the smoothing-free range beside the curve, and vary \(\kappa_{\rm bulk}\) and the specular fraction within their uncertainty.

The numerical output below lists all films and noise levels, and the whole-decade values of \(\lambda\) at 2 % noise. Where a median choice of \(\lambda\) falls between two grid values, as at 5 % noise, it prints the lower one.

## Computed values

```
sound speeds L, T: 8000, 4100 m/s; crystal length 300 um
lattice a, c: 0.319, 0.5185 nm; largest wave number 13.74 1/nm
T = 300 K; bulk conductivity 200.0 W/(m K); B = 8.411e-20 s/K
true median path: 452.8 nm
kernel peak at path/L = 1.683; full width at half height 1.60 decades
bins 48, window 1 nm to 1 mm; forward grid error 2.9e-04
largest relative optimality gap 8.0e-11; solver difference in F 5.2e-09
change of F on doubling bins: 4.8e-04
parameters fixed by data, 2 % noise, lambda 1e+03: 3.07 of 12
shown draw: 2 % noise, lambda 3.16e+03, chi2 11.74, median 571.1 nm
L (nm) | conductivity W/(m K): clean, noisy, fitted
    20.0 |   32.56   32.56   33.72
    37.5 |   46.46   46.74   47.01
    70.2 |   63.45   63.10   62.87
   131.6 |   82.66   81.19   80.66
   246.6 |  102.69  101.76   99.45
   462.0 |  122.03  119.61  118.20
   865.8 |  139.48  139.65  135.93
  1622.3 |  154.36  158.50  151.81
  3039.8 |  166.50  164.86  165.30
  5696.1 |  176.06  173.87  176.16
 10673.4 |  183.37  185.17  184.41
 20000.0 |  188.82  190.17  190.32
path (nm) | F: true, recovered, lowest, highest (3 sigma)
       10 | 0.001 0.001 0.000 0.111
      100 | 0.150 0.177 0.000 0.446
     1000 | 0.659 0.608 0.249 0.956
    10000 | 0.910 0.923 0.697 1.000
   100000 | 0.990 1.000 0.857 1.000
draws with truth inside all 3 sigma limits: 20 of 20
2 % noise: lambda | mean chi2, rms error of F monotone, equality only, % non-monotone
    0.01 |     5.76 0.0625 0.4214 100
     0.1 |     5.85 0.0501 0.1681 100
       1 |     6.09 0.0342 0.0713 100
      10 |     6.57 0.0194 0.0295 100
   1e+02 |     7.42 0.0115 0.0155 92
   1e+03 |    10.97 0.0147 0.0197 100
   1e+04 |    46.48 0.0316 0.0313 100
   1e+05 |   364.56 0.0787 0.0787 0
noise % | median lambda, rms error chosen, best lambda, equality only; median path mean, std (nm)
 0.5 | 1e+03 0.0070 0.0048 0.0120; 478.3 19.9
 2.0 | 1e+03 0.0152 0.0100 0.0227; 508.6 47.1
 5.0 | 316 0.0266 0.0186 0.0316; 564.0 66.8
neglected effect | recovered median (nm), chi2 at 2 % errors
ideal data | 521.4 3.13
specular share, 0.5 nm roughness | 487.3 2.35
bulk reference 5 % too high | 579.4 3.78
normal velocity 10 % higher | 572.2 3.04
electronic heat (1e17 cm^-3, 1000 cm2/Vs): 0.0071 W/(m K)
bulk heat share, wavelength > 2 nm: 38.7 %; > 20 nm: 1.9 %
at 400 K: bulk 153.1 W/(m K), true median path 333.3 nm
```
